# The orbital-minimization Hessian and the conditioning window for eta: verification in Python

```python
"""
Orbital-minimization functional for n doubly occupied, unconstrained orbitals C:
    Omega[C] = 2 Tr[(2 I - S) C^T (h - eta) C] + 2 eta n,    S = C^T C.
Result under test: at orthonormal occupied orbitals the Hessian eigenvalues are
    4 (e_a - e_i)            occupied-virtual modes,
    8 (2 eta - e_i - e_j)    overlap-changing modes,
    0                        rotations among occupied orbitals.
For eta > e_homo, the condition number over non-zero modes equals that of
the explicitly orthonormalized energy exactly for
    e_homo + gap/4 <= eta <= e_min + (e_max - e_min)/4,
a window that exists only if virtual width >= 3 * occupied width.
h: one-electron matrix (eV), eta: energy shift (eV), e: eigenvalues of h.
The orbital coefficients are dimensionless, so Hessians are in eV.
"""
import numpy as np
from scipy.optimize import minimize

rng = np.random.default_rng(7)
occupied = np.array([-7.0, -6.0, -5.0])
n = len(occupied)
virtual_sets = {
    "wide": np.array([-1.0, 1.0, 4.0, 7.0, 11.0]),
    "narrow": np.array([-1.0, 0.0, 1.0, 2.0, 3.0]),
    "borderline": np.array([-1.0, 0.5, 2.0, 3.5, 5.0]),
}
M = n + 5
n_rot = n * (n - 1) // 2
Q = np.linalg.qr(rng.normal(size=(M, M)))[0]
U = np.linalg.qr(rng.normal(size=(n, n)))[0]
C0 = Q[:, :n] @ U


def omega(C, h, eta):
    S = C.T @ C
    shifted = C.T @ h @ C - eta * S
    return 2 * np.sum((2 * np.eye(n) - S) * shifted) + 2 * eta * n


def gradient(C, h, eta):
    AC = h @ C - eta * C
    return 8 * AC - 4 * AC @ (C.T @ C) - 4 * C @ (C.T @ AC)


def orthonormalized_energy(C, h):
    return 2 * np.trace(np.linalg.solve(C.T @ C, C.T @ h @ C))


def numerical_hessian(f, C, step):
    """Second derivatives from function values only (five-point stencil)."""
    size = C.size
    f0 = f(C)

    def curvature(d):
        D = step * d.reshape(C.shape)
        near = f(C + D) + f(C - D)
        far = f(C + 2 * D) + f(C - 2 * D)
        return (16 * near - far - 30 * f0) / (12 * step**2)

    unit = np.eye(size)
    diag = np.array([curvature(unit[p]) for p in range(size)])
    H = np.diag(diag)
    for p in range(size):
        for q in range(p):
            mixed = curvature(unit[p] + unit[q])
            H[p, q] = H[q, p] = 0.5 * (mixed - diag[p] - diag[q])
    return H


def omega_hessian(h, eta):
    # The stencil is exact for a quartic polynomial, so a large step is safe.
    return numerical_hessian(lambda C: omega(C, h, eta), C0, 0.5)


def spectrum_range(h, eta):
    ev = np.linalg.eigvalsh(omega_hessian(h, eta))
    assert np.max(np.abs(ev[:n_rot])) < 1e-8
    assert ev[n_rot] > 1e-3
    return ev[n_rot], ev[-1]


def condition(h, eta):
    low, high = spectrum_range(h, eta)
    return high / low


def reference_condition(h):
    H = numerical_hessian(lambda C: orthonormalized_energy(C, h), C0, 0.004)
    ev = np.linalg.eigvalsh(H)
    assert np.max(np.abs(ev[:n * n])) < 1e-3
    return ev[-1] / ev[n * n]


def make_h(levels):
    return Q @ np.diag(levels) @ Q.T


# Mode vectors and eigenvalues, wide spectrum, one eta inside the window
levels = np.concatenate([occupied, virtual_sets["wide"]])
h = make_h(levels)
eta_in = -3.0
H = omega_hessian(h, eta_in)
modes, ov_table, overlap_list = [], np.zeros((n, M - n)), []


def check_mode(X, expected):
    x = X.ravel()
    assert abs(x @ x - 1) < 1e-12
    assert np.max(np.abs(H @ x - expected * x)) < 1e-8
    modes.append(x)
    return x @ H @ x


for i in range(n):
    for a in range(n, M):
        value = check_mode(np.outer(Q[:, a], U[i]), 4 * (levels[a] - levels[i]))
        ov_table[i, a - n] = value
    for j in range(i, n):
        first, second = np.outer(Q[:, i], U[j]), np.outer(Q[:, j], U[i])
        X = first if i == j else (first + second) / np.sqrt(2)
        value = check_mode(X, 8 * (2 * eta_in - levels[i] - levels[j]))
        overlap_list.append((i + 1, j + 1, value))
        if i != j:
            check_mode((first - second) / np.sqrt(2), 0.0)
modes = np.array(modes)
assert modes.shape == (n * M, n * M)
assert np.allclose(modes @ modes.T, np.eye(n * M), atol=1e-12)

# Stationarity, value at the minimum, gradient formula and exact flatness
E_min = 2 * occupied.sum()
for eta in (-4.5, eta_in, 11.0):
    assert abs(omega(C0, h, eta) - E_min) < 1e-10
    assert np.max(np.abs(gradient(C0, h, eta))) < 1e-10
C_test = C0 + 0.2 * rng.normal(size=C0.shape)
direction = rng.normal(size=C0.shape)
slope = (omega(C_test + 1e-5 * direction, h, eta_in)
         - omega(C_test - 1e-5 * direction, h, eta_in)) / 2e-5
assert abs(slope - np.sum(gradient(C_test, h, eta_in) * direction)) < 1e-4
R = np.linalg.qr(rng.normal(size=(n, n)))[0]
assert abs(omega(C_test @ R, h, eta_in) - omega(C_test, h, eta_in)) < 1e-9
K = rng.normal(size=(n, n))
K = K - K.T
assert abs(np.sum(gradient(C_test, h, eta_in) * (C_test @ K))) < 1e-9
unstable_min = np.linalg.eigvalsh(omega_hessian(h, -5.2))[0]
assert unstable_min < -1

print("Occupied levels (eV):", occupied)
print("Wide virtual levels (eV):", virtual_sets["wide"])
print(f"Basis size M = {M}, occupied orbitals n = {n}")
print(f"Mode counts: occ-virt {n*(M-n)}, overlap {n*(n+1)//2}, "
      f"rotation {n_rot}")
print(f"Omega at the orthonormal occupied orbitals = {E_min:.3f} eV")
print(f"Hessian eigenvalues at eta = {eta_in:.2f} eV, in eV:")
for i in range(n):
    print(f"  occ-virt, i={i+1}:", " ".join(f"{x:.3f}" for x in ov_table[i]))
for i, j, value in overlap_list:
    print(f"  overlap ({i},{j}): {value:.3f}")
print(f"Lowest Hessian eigenvalue at eta = -5.20 eV: {unstable_min:.3f} eV")

# Condition number against eta for three spectra
for name, virtual in virtual_sets.items():
    e = np.concatenate([occupied, virtual])
    hm = make_h(e)
    gap, W = e[n] - e[n - 1], e[-1] - e[0]
    w, v = e[n - 1] - e[0], e[-1] - e[n]
    lower, upper = e[n - 1] + gap / 4, e[0] + W / 4
    kappa0 = reference_condition(hm)
    assert abs(kappa0 - W / gap) < 1e-4
    grid = np.arange(-4.9, e[-1] + 1e-9, 0.3 if name == "wide" else 0.1)
    kappas = np.array([condition(hm, eta) for eta in grid])
    inside = (grid >= lower - 1e-9) & (grid <= upper + 1e-9)
    assert np.all(np.abs(kappas[inside] - kappa0) < 1e-4)
    assert np.all(kappas[~inside] > kappa0 + 1e-3)
    assert np.any(inside) == (v >= 3 * w)
    kappa_lower = condition(hm, lower)
    assert np.all(kappas > kappa_lower - 1e-8)
    kappa_global = condition(hm, e[-1])
    assert abs(kappa_global - 4 * kappa0) < 1e-3
    print(f"[{name}] top level {e[-1]:.2f} eV, gap {gap:.2f} eV, W {W:.2f} eV,"
          f" w {w:.2f} eV, v {v:.2f} eV")
    print(f"  lower edge {lower:.3f} eV, upper edge {upper:.3f} eV, "
          f"reference kappa0 {kappa0:.3f}")
    print(f"  kappa at lower edge {kappa_lower:.3f}, "
          f"at eta = top level {kappa_global:.3f}")
    if name == "narrow":
        best = grid[np.argmin(kappas)]
        assert abs(best - lower) < 1e-8
        assert abs(kappa_lower - (1 + 4 * w / gap)) < 1e-8
        print(f"  best eta found by scan {best:.3f} eV")
    if name == "wide":
        start = grid[np.argmin(kappas)]
        edges = []
        for outside in (-4.9, e[-1]):
            good, bad = start, outside
            for _ in range(25):
                middle = 0.5 * (good + bad)
                if condition(hm, middle) <= kappa0 + 1e-4:
                    good = middle
                else:
                    bad = middle
            edges.append(good)
        assert abs(edges[0] - lower) < 1e-3 and abs(edges[1] - upper) < 1e-3
        print(f"  edges found by bisection {edges[0]:.3f} and "
              f"{edges[1]:.3f} eV")
    chosen = (-4.5, -3.5, -3.0, 0.0)
    print("  kappa at eta (eV):", ", ".join(
        f"{eta:.1f}: {condition(hm, eta):.3f}" for eta in chosen))

# Local against global minimum, wide spectrum
e_top = levels[-1]
stretch = 3.0
C_run = C0 @ U.T
C_run[:, 0] = stretch * Q[:, -1]
escaped = omega(C_run, h, eta_in)
assert escaped < E_min
C_run[:, 0] = 20.0 * Q[:, -1]
assert omega(C_run, h, e_top - 0.1) < E_min
for _ in range(2000):
    trial = rng.uniform(0.1, 3.0) * rng.normal(size=C0.shape)
    assert omega(trial, h, e_top) >= E_min - 1e-8
finals = []
for _ in range(5):
    result = minimize(lambda x: omega(x.reshape(M, n), h, e_top),
                      0.3 * rng.normal(size=M * n), method="BFGS",
                      jac=lambda x: gradient(x.reshape(M, n), h, e_top).ravel())
    finals.append(result.fun)
assert min(finals) > E_min - 1e-7 and abs(min(finals) - E_min) < 1e-5
print(f"Omega with one orbital = {stretch:.1f} x top eigenvector, "
      f"eta = {eta_in:.2f} eV: {escaped:.3f} eV")
print(f"Lowest Omega from random starts, eta = {e_top:.2f} eV: "
      f"{min(finals):.3f} eV")

# Fixed-step descent: measured contraction against the condition number
perturbation = rng.normal(size=C0.shape)
perturbation *= 0.01 / np.linalg.norm(perturbation)
print("Steepest descent until the gradient norm has fallen by 1e8:")
for eta in (-4.5, eta_in, e_top):
    low, high = spectrum_range(h, eta)
    kappa = high / low
    step = 2 / (low + high)
    C = C0 + perturbation
    norms = [np.linalg.norm(gradient(C, h, eta))]
    while norms[-1] > 1e-8 * norms[0] and len(norms) < 2000:
        C = C - step * gradient(C, h, eta)
        norms.append(np.linalg.norm(gradient(C, h, eta)))
    assert len(norms) < 2000
    measured = (norms[-1] / norms[-11]) ** 0.1
    predicted = (kappa - 1) / (kappa + 1)
    assert abs(measured - predicted) < 0.01
    print(f"  eta {eta:.2f} eV: kappa {kappa:.3f}, steps {len(norms)-1}, "
          f"contraction {measured:.4f}, predicted {predicted:.4f}")

print("every check passed")
```

Output:

```
Occupied levels (eV): [-7. -6. -5.]
Wide virtual levels (eV): [-1.  1.  4.  7. 11.]
Basis size M = 8, occupied orbitals n = 3
Mode counts: occ-virt 15, overlap 6, rotation 3
Omega at the orthonormal occupied orbitals = -36.000 eV
Hessian eigenvalues at eta = -3.00 eV, in eV:
  occ-virt, i=1: 24.000 32.000 44.000 56.000 72.000
  occ-virt, i=2: 20.000 28.000 40.000 52.000 68.000
  occ-virt, i=3: 16.000 24.000 36.000 48.000 64.000
  overlap (1,1): 64.000
  overlap (1,2): 56.000
  overlap (1,3): 48.000
  overlap (2,2): 48.000
  overlap (2,3): 40.000
  overlap (3,3): 32.000
Lowest Hessian eigenvalue at eta = -5.20 eV: -3.200 eV
[wide] top level 11.00 eV, gap 4.00 eV, W 18.00 eV, w 2.00 eV, v 12.00 eV
  lower edge -4.000 eV, upper edge -2.500 eV, reference kappa0 4.500
  kappa at lower edge 4.500, at eta = top level 18.000
  edges found by bisection -4.000 and -2.500 eV
  kappa at eta (eV): -4.5: 9.000, -3.5: 4.500, -3.0: 4.500, 0.0: 7.000
[narrow] top level 3.00 eV, gap 4.00 eV, W 10.00 eV, w 2.00 eV, v 4.00 eV
  lower edge -4.000 eV, upper edge -4.500 eV, reference kappa0 2.500
  kappa at lower edge 3.000, at eta = top level 10.000
  best eta found by scan -4.000 eV
  kappa at eta (eV): -4.5: 5.000, -3.5: 3.500, -3.0: 4.000, 0.0: 7.000
[borderline] top level 5.00 eV, gap 4.00 eV, W 12.00 eV, w 2.00 eV, v 6.00 eV
  lower edge -4.000 eV, upper edge -4.000 eV, reference kappa0 3.000
  kappa at lower edge 3.000, at eta = top level 12.000
  kappa at eta (eV): -4.5: 6.000, -3.5: 3.500, -3.0: 4.000, 0.0: 7.000
Omega with one orbital = 3.0 x top eigenvector, eta = -3.00 eV: -1792.000 eV
Lowest Omega from random starts, eta = 11.00 eV: -36.000 eV
Steepest descent until the gradient norm has fallen by 1e8:
  eta -4.50 eV: kappa 9.000, steps 80, contraction 0.8000, predicted 0.8000
  eta -3.00 eV: kappa 4.500, steps 40, contraction 0.6364, predicted 0.6364
  eta 11.00 eV: kappa 18.000, steps 159, contraction 0.8947, predicted 0.8947
every check passed
```
